\section*{The Nondegenerate Hall Factor for Power-Law Scattering, Applied to AlN}

\section{Result}

Carriers of charge $q$ and density $n$ occupy one parabolic band and obey Maxwell--Boltzmann statistics. Write $x=E/k_BT$ for the reduced kinetic energy, and let the relaxation time be $\tau=\tau_0x^s$. In a weak magnetic field the Hall coefficient is
\begin{equation}
R_H=\frac{r_H}{nq},\qquad
r_H=\frac{\langle\tau^2\rangle}{\langle\tau\rangle^2}
=\frac{\Gamma(5/2)\,\Gamma(2s+5/2)}{\Gamma(s+5/2)^2},
\qquad s>-\tfrac54,
\label{result}
\end{equation}
with the average
\begin{equation}
\langle A\rangle=\frac{1}{\Gamma(5/2)}\int_0^\infty A(x)\,x^{3/2}e^{-x}\,dx .
\label{average}
\end{equation}
Acoustic deformation-potential scattering has $s=-1/2$, and then $r_H=3\pi/8\approx1.178$.

The magnetic field $B$ points along $z$ and the current along $x$. The Hall coefficient is $R_H=\mathcal E_y/(j_xB)$ at $j_y=0$, where $\mathcal E$ is the electric field. Electrons have $q=-e$, so their $R_H$ is negative.

\section{Start: one relaxation time for all carriers}

If every carrier has the same $\tau$, the steady drift velocity obeys
\begin{equation}
0=q(\boldsymbol{\mathcal E}+\mathbf v\times\mathbf B)-\frac{m\mathbf v}{\tau}.
\end{equation}
The $y$ component is $0=q(\mathcal E_y-v_xB)-mv_y/\tau$. Setting $v_y=0$ gives $\mathcal E_y=v_xB$. Since $j_x=nqv_x$, we get $R_H=1/(nq)$ and $r_H=1$ at any $B$.

When $\tau$ depends on energy, the transverse current can vanish only in the sum over carriers. Slow and fast carriers then have opposite transverse currents, and $r_H$ may differ from one.

\section{Relaxation time that depends on energy}

Let $f=f_0+\delta f$ with $f_0\propto e^{-E/k_BT}$. In a uniform steady state,
\begin{equation}
\frac q\hbar(\boldsymbol{\mathcal E}+\mathbf v\times\mathbf B)\cdot\nabla_kf=-\frac{\delta f}{\tau(E)} .
\end{equation}
Because $\nabla_kf_0=-\hbar\mathbf v f_0/k_BT$, the magnetic force does not act on $f_0$. To first order in $\boldsymbol{\mathcal E}$, the electric force acts on $f_0$ alone:
\begin{equation}
-\frac{q}{k_BT}\boldsymbol{\mathcal E}\cdot\mathbf v\,f_0
+\frac q\hbar(\mathbf v\times\mathbf B)\cdot\nabla_k\delta f
=-\frac{\delta f}{\tau}.
\label{boltz}
\end{equation}
Try $\delta f=f_0\,\mathbf k\cdot\mathbf G(E)$. Its gradient is $f_0\mathbf G$ plus terms from differentiating functions of $E$. Those terms are parallel to $\mathbf v$ and drop out of the product with $\mathbf v\times\mathbf B$. What remains is
\begin{equation}
(\mathbf v\times\mathbf B)\cdot\mathbf G=B(v_yG_x-v_xG_y).
\end{equation}
Put $\mathbf v=\hbar\mathbf k/m$, $\omega=qB/m$ and $a=q\hbar/(mk_BT)$. The coefficients of $k_x$ and $k_y$ in \eqref{boltz} must vanish separately:
\begin{align}
G_x/\tau&=a\mathcal E_x+\omega G_y, \label{gx}\\
G_y/\tau&=a\mathcal E_y-\omega G_x. \label{gy}
\end{align}
For a field along $x$, the second equation gives $G_y=-\omega\tau G_x$. Substitution in the first gives
\begin{equation}
G_x=\frac{a\tau\mathcal E_x}{1+\omega^2\tau^2},\qquad
G_y=-\frac{a\omega\tau^2\mathcal E_x}{1+\omega^2\tau^2}.
\end{equation}

The current is $j_i=q\sum v_i\delta f$, summed over states per volume. Averaging over angles replaces $k_i^2$ by $k^2/3$, so $j_i=(q\hbar/3m)\sum k^2f_0G_i$. The density of states supplies $x^{1/2}dx$, and $k^2=2mk_BTx/\hbar^2$ supplies another factor $x$. Normalizing by $n=\sum f_0$, which is proportional to $\Gamma(3/2)$, gives
\begin{equation}
\sum k^2f_0G_i
=n\frac{2mk_BT}{\hbar^2}\frac{\Gamma(5/2)}{\Gamma(3/2)}\langle G_i\rangle
=\frac{3nmk_BT}{\hbar^2}\langle G_i\rangle .
\end{equation}
Hence $j_i=(nqk_BT/\hbar)\langle G_i\rangle$. This is the origin of the weight in \eqref{average}.

Define
\begin{equation}
A=\left\langle\frac{\tau}{1+\omega^2\tau^2}\right\rangle,\qquad
H=\left\langle\frac{\tau^2}{1+\omega^2\tau^2}\right\rangle .
\end{equation}
The response to $\mathcal E_y$ follows in the same way, with the sign of $\omega$ reversed:
\begin{align}
j_x&=\frac{nq^2}{m}(A\mathcal E_x+\omega H\mathcal E_y),\\
j_y&=\frac{nq^2}{m}(-\omega H\mathcal E_x+A\mathcal E_y).
\end{align}
At $j_y=0$, $\mathcal E_x=A\mathcal E_y/(\omega H)$. Inserting this in $j_x$ gives
\begin{equation}
j_x=\frac{nq^2}{m}\,\frac{A^2+\omega^2H^2}{\omega H}\,\mathcal E_y .
\end{equation}
With $\omega=qB/m$,
\begin{equation}
R_H=\frac{\mathcal E_y}{j_xB}=\frac{1}{nq}\,\frac{H}{A^2+\omega^2H^2}.
\label{anyfield}
\end{equation}

\paragraph{Limits.}
For constant $\tau$, $H=\tau A$ and $A^2(1+\omega^2\tau^2)=\tau A$, so \eqref{anyfield} returns $1/(nq)$. For $B\to0$ it gives $r_H=\langle\tau^2\rangle/\langle\tau\rangle^2$, provided these averages are finite. The Cauchy--Schwarz inequality $\langle\tau\rangle^2\le\langle\tau^2\rangle\langle1\rangle$ then gives $r_H\ge1$. For strong field, $H\to1/\omega^2$ and $A\to\langle1/\tau\rangle/\omega^2$ when $\langle1/\tau\rangle$ is finite. The term $\omega^2H^2$ dominates the denominator and $r_H\to1$. This classical limit leaves out Landau quantization.

\section{Power law and its range}

For $\tau=\tau_0x^s$,
\begin{equation}
\langle\tau^p\rangle=\tau_0^p\,\frac{\Gamma(ps+5/2)}{\Gamma(5/2)} .
\end{equation}
Taking $p=2$ and $p=1$ gives \eqref{result}; $\tau_0$ cancels. Hence $r_H$ measures the spread of relaxation times, while their overall size sets the mobility. For $s=0$ the formula gives one, as it must.

Near $x=0$ the integrand of $\langle\tau^2\rangle$ behaves as $x^{2s+3/2}$. It is integrable for $s>-5/4$. At $s=-5/4$ it is $1/x$, and the integral diverges logarithmically. At finite $B$ the quantity $H$ stays finite, because $\tau^2/(1+\omega^2\tau^2)\le1/\omega^2$. What fails is the expansion in $B$: the slowest carriers have $|\omega|\tau>1$ however small the field is, and for $s\le-5/4$ their contribution to $\langle\tau^2\rangle$ diverges.

\section{Acoustic phonons}

A long longitudinal wave changes the local volume by the fraction $\Delta(\mathbf r)$ and shifts the band edge by $D\Delta$, where $D$ is the deformation potential. Let $c$ be the longitudinal elastic stiffness and $V$ the crystal volume. The Fourier components at $\mathbf q$ and $-\mathbf q$ are complex conjugates, and the pair has elastic energy $Vc|\Delta_{\mathbf q}|^2$. Its real and imaginary parts each carry $k_BT/2$ by equipartition, so
\begin{equation}
\langle|\Delta_{\mathbf q}|^2\rangle=\frac{k_BT}{Vc},\qquad
|M|^2=\frac{D^2k_BT}{Vc}.
\end{equation}
This includes absorption and emission. The phonon energy is neglected against the carrier energy, so scattering is elastic.

A collision through angle $\theta$ keeps the fraction $\cos\theta$ of the momentum along its old direction. The golden rule for momentum relaxation is therefore
\begin{equation}
\frac1\tau=\frac{2\pi}{\hbar}\sum_{\mathbf k'}|M|^2(1-\cos\theta)\,\delta(E'-E).
\end{equation}
Spin is conserved. Using $k'^2dk'=(mk'/\hbar^2)dE'$, the sum becomes
\begin{equation}
\sum_{\mathbf k'}\delta(E'-E)\,(\cdots)
=\frac{Vmk}{4\pi^2\hbar^2}\int_{-1}^{1}d(\cos\theta)\,(\cdots).
\label{sum}
\end{equation}
Here $|M|^2$ does not depend on angle, and the integral of $1-\cos\theta$ is 2. Thus
\begin{equation}
\frac1\tau=\frac{D^2k_BT\,mk}{\pi\hbar^3c}=\frac{x^{1/2}}{\tau_0},\qquad
\tau_0=\frac{\pi\hbar^4c}{\sqrt2\,D^2(mk_BT)^{3/2}} .
\end{equation}
The rate grows with $k$ because faster carriers have more final states. This fixes $s=-1/2$, and
\begin{equation}
r_H=\frac{\Gamma(5/2)\Gamma(3/2)}{\Gamma(2)^2}
=\frac{3\sqrt\pi}{4}\,\frac{\sqrt\pi}{2}=\frac{3\pi}{8}.
\end{equation}
The drift mobility is
\begin{equation}
\mu=\frac em\langle\tau\rangle=\frac em\,\frac{4\tau_0}{3\sqrt\pi}
=\frac{2\sqrt{2\pi}\,e\hbar^4c}{3m^{5/2}(k_BT)^{3/2}D^2}.
\end{equation}
The Hall mobility is $|R_H|$ times the conductivity $ne\mu$, which equals $r_H\mu$.

\paragraph{How weak must the field be?}
Let $b=(\omega\tau_0)^2$. For $s=-1/2$, $H$ is proportional to the integral of $x^{3/2}e^{-x}/(x+b)$. Write
\begin{equation}
\frac{x^{3/2}}{x+b}=x^{1/2}-b\,x^{-1/2}+\frac{b^2}{x^{1/2}(x+b)} .
\end{equation}
For small $b$ the last term comes from $x\sim b$, where $e^{-x}\approx1$, and integrates to $\pi b^{3/2}$. Dividing by $\Gamma(3/2)=\sqrt\pi/2$ gives $H/\langle\tau^2\rangle=1-2b+2\sqrt\pi\,b^{3/2}+\cdots$. Similarly, $A$ contains $x^2/(x+b)=x-b+b^2/(x+b)$, so $A/\langle\tau\rangle=1-b+\cdots$. Finally, $\omega^2H^2/A^2\approx b(2/3)^2/(16/9\pi)=\pi b/4$. Collecting terms in \eqref{anyfield},
\begin{equation}
\frac{r_H(B)}{3\pi/8}=1-\frac\pi4b+2\sqrt\pi\,b^{3/2}+\cdots .
\end{equation}
The two corrections are equal at $b^{1/2}=\sqrt\pi/8\approx0.22$. The leading term is therefore useful only for $|\omega|\tau_0$ well below this value.

\section{Unequal masses}

Let the band have principal masses $m_x,m_y,m_z$, with $B$ along a principal axis and $\tau$ still a function of $E$. In \eqref{gx}, $m$ becomes $m_x$; in \eqref{gy} it becomes $m_y$. The relation $j_i=(nqk_BT/\hbar)\langle G_i\rangle$ is unchanged, since the factor $1/m_i$ in $v_i$ cancels the factor $m_i$ in the thermal average of $k_i^2$. To first order in $B$,
\begin{equation}
\sigma_{xx}=\frac{nq^2\langle\tau\rangle}{m_x},\quad
\sigma_{yy}=\frac{nq^2\langle\tau\rangle}{m_y},\quad
\sigma_{yx}=-\frac{nq^3B\langle\tau^2\rangle}{m_xm_y}.
\end{equation}
At $j_y=0$, $\mathcal E_y=-\sigma_{yx}\mathcal E_x/\sigma_{yy}$ and $j_x\approx\sigma_{xx}\mathcal E_x$. The masses cancel in $R_H=-\sigma_{yx}/(B\sigma_{xx}\sigma_{yy})$. As a test, the currents were summed over a three-dimensional momentum grid for masses in the ratio $0.7:1.6:1.1$ and $s=-1/2$. The sum gives $r_H=1.17809$, against $3\pi/8=1.17810$. Several ellipsoids, or a $\tau$ that depends on direction, need a separate calculation.

\section{Other scattering, elastic and inelastic}

In a piezoelectric crystal, acoustic waves also carry an electric potential. With an isotropic coupling constant $K^2$ and permittivity $\varepsilon$, take $|M|^2=e^2K^2k_BT/(V\varepsilon Q^2)$, where $Q^2=2k^2(1-\cos\theta)$ is the squared momentum transfer over $\hbar^2$. The angular factor cancels, and \eqref{sum} gives
\begin{equation}
\frac1\tau=\frac{e^2K^2k_BT\,m}{2\pi\varepsilon\hbar^3k}.
\end{equation}
Thus $s=1/2$ and $r_H=45\pi/128\approx1.104$.

For $N_I$ singly charged impurities per volume with screening wave number $q_s$, $|M|^2=N_Ie^4/[V\varepsilon^2(Q^2+q_s^2)^2]$. With $v=Q^2$ as integration variable and $\beta=4k^2/q_s^2$,
\begin{equation}
\frac1\tau=\frac{N_Ie^4m}{8\pi\varepsilon^2\hbar^3k^3}
\left[\ln(1+\beta)-\frac{\beta}{1+\beta}\right].
\end{equation}
If the bracket is taken as constant, $s=3/2$ and $r_H=315\pi/512\approx1.933$. The bracket in fact grows with energy, so $\tau$ rises more slowly than $x^{3/2}$.

Polar optical phonons exchange a large energy $\hbar\omega_{LO}$ and favor small scattering angles. Part of the momentum is therefore carried over to a different energy, and no single $\tau(E)$ describes the relaxation. If all final directions were equally likely, this carried-over part would average to zero and a $\tau(E)$ would exist even for inelastic scattering. For $\delta f=f_0\,\mathbf k\cdot\mathbf G$ the collision term is $-f_0\,\mathbf k\cdot(L\mathbf G)$, with
\begin{equation}
(LG)(E)=\sum_{\mathbf k'}W(\mathbf k\to\mathbf k')
\left[G(E)-\frac{\mathbf k\cdot\mathbf k'}{k^2}G(E')\right].
\end{equation}
In \eqref{gx} and \eqref{gy}, $L$ replaces $1/\tau$. Let $g$ solve $Lg=1$. In weak field $G_x=a\mathcal E_xg$ and $G_y=-\omega a\mathcal E_xL^{-1}g$, so $r_H=\langle L^{-1}g\rangle/\langle g\rangle^2$. Detailed balance makes $f_0W$ symmetric in $\mathbf k$ and $\mathbf k'$, hence $\langle uLv\rangle=\langle vLu\rangle$. Therefore $\langle L^{-1}g\rangle=\langle(L^{-1}1)\,g\rangle$, and
\begin{equation}
r_H=\frac{\langle g^2\rangle}{\langle g\rangle^2}.
\end{equation}
When scattering is elastic, $g=\tau$ and the earlier result returns.

The polar coupling used below is
\begin{equation}
|M|^2=\frac{e^2\hbar\omega_{LO}}{2V\varepsilon_0Q^2}
\left(\frac1{\kappa_\infty}-\frac1{\kappa_s}\right)
\times\begin{cases}N&\text{absorption}\\N+1&\text{emission,}\end{cases}
\end{equation}
where $N$ is the Bose occupation and $\kappa_\infty,\kappa_s$ are the high-frequency and static relative permittivities. It links energies one phonon apart, and $Lg=1$ is solved numerically on such ladders.

\section{A Hall reading on AlN}

Take an n-type AlN film at 300 K, 5000 nm thick, with $I=10\ \mu$A, $B=0.5$ T and a chosen Hall voltage of magnitude 5 mV. For width $w$ and thickness $d$, $j_x=I/(wd)$ and $V_H=w\mathcal E_y$, so
\begin{equation}
n=r_H\frac{IB}{ed|V_H|}=r_H\times1.248\times10^{15}\ \mathrm{cm^{-3}} .
\end{equation}
Setting $r_H=3\pi/8$ gives $1.47\times10^{15}$ cm$^{-3}$.

Is the acoustic factor justified? The rough material values are $m=0.3m_e$, $D=9.5$ eV, $c=400$ GPa, $\kappa_s=8.5$, $\kappa_\infty=4.6$, $\hbar\omega_{LO}=0.1$ eV, $K^2=0.06$ and $N_I=10^{17}$ cm$^{-3}$. This $K^2$ is close to the value for current along the $c$ axis. For current in the basal plane, as in a $c$-plane film, the tabulated piezoelectric and elastic constants give roughly 0.02; the piezoelectric mobility below would then be 3000 to 4000 cm$^2$/Vs, the combined mobility nearly 500 cm$^2$/Vs and the combined $r_H$ about 1.23. Screening is by free carriers alone, held at the value for $1.248\times10^{15}$ carriers per cm$^3$. Electrons bound to donors can also screen if they redistribute among the donors; this would weaken impurity scattering and could shift the combined $r_H$ by a few percent. The impurity rate is also used outside its safe range. It treats impurities one at a time in the Born approximation, yet the screening length is about 99 nm against a mean impurity spacing of 22 nm, and the hydrogenic binding energy $me^4/(32\pi^2\varepsilon^2\hbar^2)$ is about $2.2k_BT$. The rate is therefore probably too high, which can make the combined $r_H$ too large by a few percent. The model gives:
\begin{center}
\begin{tabular}{lcc}
Scattering & $\mu$ (cm$^2$/Vs) & $r_H$\\
acoustic only & 5500 & 1.178\\
piezoelectric only & 1300 & 1.104\\
impurities only & 2400 & 1.79\\
polar optical only & 1600 & 1.14\\
all four & 380 & 1.21\\
all but acoustic & 420 & 1.24
\end{tabular}
\end{center}

Acoustic deformation-potential scattering is the weakest of the four. With all four, $n\approx1.50\times10^{15}$ cm$^{-3}$, so using $3\pi/8$ gives a density about 2\% below this model value. The size and even the sign of this small difference depend on how impurity scattering and its screening are treated. Nor does it show that acoustic scattering dominates: the acoustic mobility is about 15 times the combined one. The agreement results from a mixture of channels whose separate factors run from 1.10 to 1.79, and it need not survive a change of purity or temperature.

The field condition also differs between the two models. For acoustic scattering alone, $\tau_0\approx1.25$ ps and $|\omega|=eB/m=2.93\times10^{11}$ s$^{-1}$, so $|\omega|\tau_0=0.37$. This lies outside the range of the leading correction. The full integral in \eqref{anyfield} lowers $r_H$ by 3.5\% from its weak-field value. With all channels the reduction is 0.003\%.

Several other neglected effects are small here. Degeneracy changes the acoustic $r_H$ by $-0.002\%$. The Landau spacing is 0.7\% of $k_BT$. The driving field in a bar 1 mm wide is $2.2\times10^{-6}$ MV/cm, and the drift speed is below $10^{-3}$ of the sound speed. A 1 V surface potential with $4\times10^{17}$ cm$^{-3}$ net donors depletes about 1\% of the thickness, which biases the inferred density by a similar fraction. For a carrier at $E=k_BT$, an acoustic phonon of wave number $2k$, close to the largest involved, has energy $0.25k_BT$. Equipartition misjudges the sum of its absorption and emission strengths by 0.5\%; the effect of its energy exchange on $r_H$ was not computed.

The curvature of the band matters more. Suppose $\hbar^2k^2/2m=E(1+\alpha E)$ with an unchanged acoustic matrix element. To first order in $\alpha$, the acoustic $r_H$ then rises by the fraction $4.5\,\alpha k_BT$. For $\alpha$ as large as the inverse of a 6 eV gap this is about 2\%, as large as the difference between the two densities above.

Good n-type AlN films have room-temperature mobilities of, roughly, a few hundred cm$^2$/Vs. The combined model gives a Hall mobility of about 450 cm$^2$/Vs, of that order, whereas acoustic scattering alone gives about 6500. Acoustic scattering alone is thus a poor description of AlN. Within this model, replacing it by all four channels lowers the Hall mobility by a factor of about 14 but raises $r_H$ by only about 2\%. The assumed density of ionized impurities is low for doped AlN, and dislocations, neutral donors and anisotropic scattering are left out. Neutral donors matter if the film has the $4\times10^{17}$ cm$^{-3}$ net donors assumed above, because nearly all of them are then neutral. In the simplest estimate their scattering rate does not depend on energy, which pulls $r_H$ toward one. With the hydrogenic donor radius of 1.5 nm this lowers the combined value by about 4\%, to below $3\pi/8$. However, so few free carriers from so many donors require a level about 0.24 eV deep, much deeper than the hydrogenic one. With the smaller radius of such a level the decrease is only about 2\%, to about $3\pi/8$. The effect of the other omissions on $r_H$ is not known from this calculation. The value 1.21 is thus a rough estimate for a film in which the four channels of the table dominate, uncertain by at least a few percent. The numerical output lists the values to more digits.

\section*{Computed values}
\begin{verbatim}
Hall factor, s=-0.5: 1.17810
Hall factor, s=0.0: 1.00000
Hall factor, s=0.5: 1.10447
Hall factor, s=1.5: 1.93282
Hall factor from 3D sum, unequal masses: 1.17809
Temperature: 300 K
Effective mass / electron mass: 0.3
Deformation potential: 9.5 eV
Elastic stiffness: 400 GPa
Mass density: 3.3 g/cm3
Static relative permittivity: 8.5
High-frequency relative permittivity: 4.6
Polar phonon energy: 0.1 eV
Piezoelectric coupling squared: 0.06
Band gap: 6 eV
Ionized impurity density: 1e+17 cm^-3
Net donor density: 4e+17 cm^-3
Surface potential: 1 V
Current: 10 uA
Magnetic field: 0.5 T
Film thickness: 5000 nm
Bar width: 1 mm
Hall voltage magnitude: 5 mV
Thermal energy: 0.02585 eV
Acoustic tau at E=kB*T: 1.246 ps
Density with r_H=1: 1.248e+15 cm^-3
Density with r_H=3*pi/8: 1.471e+15 cm^-3
Density with all-channel r_H: 1.505e+15 cm^-3
Drift mobility, acoustic only: 5494 cm2/Vs
Hall factor, acoustic only: 1.1781
Drift mobility, piezo only: 1266 cm2/Vs
Hall factor, piezo only: 1.1045
Drift mobility, impurity only: 2449 cm2/Vs
Hall factor, impurity only: 1.7920
Drift mobility, polar only: 1581 cm2/Vs
Hall factor, polar only: 1.1401
Hall mobility, acoustic only: 6472 cm2/Vs
Drift mobility, all channels: 375.7 cm2/Vs
Hall factor, all channels: 1.2055
Hall mobility, all channels: 452.9 cm2/Vs
Drift mobility without acoustic: 416.6 cm2/Vs
Hall factor without acoustic: 1.2380
Density error if 3*pi/8 replaces all-channel r_H: -2.27 %
Density / band effective density: 0.0003567
Degeneracy shift of acoustic r_H: -0.0022 %
Finite-B shift, acoustic only: -3.473 %
Finite-B shift, all channels: -0.0031 %
Landau spacing / thermal energy: 0.007463
Largest acoustic phonon energy / kB*T, at E=kB*T: 0.2529
Equipartition error for that phonon: 0.533 %
Thermal energy / band gap: 0.431 %
Surface depletion / thickness: 0.969 %
Driving electric field: 2.208e-06 MV/cm
Drift speed / sound speed: 0.0007535
\end{verbatim}
